# Incoherent Heat Flow Across a Superlattice: Resistances in Series: verification in Python

```python
"""Cross-plane heat conduction in a superlattice with incoherent transport.

Result under test:
    k_perp = (d_A + d_B) / (d_A/k_A + d_B/k_B + R_AB + R_BA)
d: layer thickness (m), k: layer conductivity (W/m/K),
R: interface resistance (m^2 K/W), C: heat capacity (J/m^3/K),
v: phonon speed (m/s). A layer is the tuple (d, k, C, v).
Independent roads: Bloch modes of the heat equation, a finite film,
wave matching, and a discrete solution of the phonon kinetic equation.
"""
import numpy as np
from scipy.constants import h as planck, k as boltzmann


def series_law(layers, resistances):
    period = sum(layer[0] for layer in layers)
    return period / (sum(layer[0] / layer[1] for layer in layers)
                     + sum(resistances))


def heat_chain(layers, resistances, cells):
    """Conductances between nodes and heat capacities of nodes, one period."""
    links, capacities = [], []
    for (d, k, c, v), resistance in zip(layers, resistances):
        dx = d / cells
        links += [k / dx] * cells + [1 / resistance]
        capacities += [c * dx / 2] + [c * dx] * (cells - 1) + [c * dx / 2]
    return np.array(links), np.array(capacities)


def bloch_conductivity(layers, resistances, cells=40, phase=0.02):
    """Conductivity from the decay rate of a long temperature wave."""
    links, cap = heat_chain(layers, resistances, cells)
    size = len(cap)
    matrix = np.zeros((size, size), complex)
    for i, g in enumerate(links):
        j = (i + 1) % size
        factor = np.exp(1j * phase) if j == 0 else 1.0
        matrix[i, i] += g
        matrix[j, j] += g
        matrix[i, j] -= g * factor
        matrix[j, i] -= g * np.conj(factor)
    root = np.sqrt(cap)
    rate = np.linalg.eigvalsh(matrix / np.outer(root, root))[0]
    period = sum(layer[0] for layer in layers)
    return rate * (cap.sum() / period) * (period / phase) ** 2


def film_conductivity(layers, resistances, periods, cells=8):
    """Steady film with its two outer faces held at 1 K and 0 K."""
    links, _ = heat_chain(layers, resistances, cells)
    links = np.tile(links, periods)[:-1]
    size = len(links) + 1
    matrix = np.zeros((size, size))
    for i, g in enumerate(links):
        matrix[i:i + 2, i:i + 2] += g * np.array([[1, -1], [-1, 1]])
    rhs = -matrix[1:-1, 0]
    inner = np.linalg.solve(matrix[1:-1, 1:-1], rhs)
    flux = links[0] * (1 - inner[0])
    return flux * periods * sum(layer[0] for layer in layers)


def wave_transmission(z1, z2, z3, phase):
    """Energy transmission through a slab, from matching at both faces."""
    p, m = np.exp(1j * phase), np.exp(-1j * phase)
    # unknowns: reflected, forward in slab, backward in slab, transmitted
    matrix = np.array([[1, -1, -1, 0], [-z1, -z2, z2, 0],
                       [0, p, m, -1], [0, z2 * p, -z2 * m, -z3]])
    amplitudes = np.linalg.solve(matrix, np.array([-1, -z1, 0, 0], complex))
    return z3 / z1 * abs(amplitudes[3]) ** 2


def interface_transmission(za, zb):
    return 4 * za * zb / (za + zb) ** 2


def incoherent_transmission(t1, t2):
    return t1 * t2 / (1 - (1 - t1) * (1 - t2))


def resistance_from_transmission(left, right, t_left_right):
    h_left, h_right = left[2] * left[3] / 4, right[2] * right[3] / 4
    return 1 / (h_left * t_left_right) - (1 / h_left + 1 / h_right) / 2


def transmission_from_resistance(left, right, resistance):
    h_left, h_right = left[2] * left[3] / 4, right[2] * right[3] / 4
    return 1 / (h_left * (resistance + (1 / h_left + 1 / h_right) / 2))


def kinetic_conductivity(layers, transmissions, modes, cells=40):
    """Periodic phonon kinetic equation, temperature drop 1 K per period.

    modes = (direction cosine, share of heat capacity, relative mean free
    path, frequency group). Interfaces scatter diffusely within a group.
    transmissions: A to B at the first interface, B to A at the second.
    """
    mu, share, relative, group = modes
    n = len(mu)
    size = 2 * (cells + 1) * n
    matrix, rhs = np.zeros((size, size)), np.zeros(size)
    grid = (1 - np.cos(np.pi * np.arange(cells + 1) / cells)) / 2
    row = 0

    def start(layer_index, edge):
        return (layer_index * (cells + 1) + edge) * n

    for s, (d, k, c, v) in enumerate(layers):
        free_path = relative * k / (c * v * np.sum(share * relative * mu**2))
        weight = share / free_path
        weight = weight / weight.sum()
        scatter = (np.eye(n) - weight[None, :]) / (2 * free_path[:, None])
        for e in range(cells):
            dx = d * (grid[e + 1] - grid[e])
            a, b = start(s, e), start(s, e + 1)
            matrix[row:row + n, a:a + n] = -np.diag(mu) + dx * scatter
            matrix[row:row + n, b:b + n] = np.diag(mu) + dx * scatter
            row += n
    for s in (0, 1):
        left, right = layers[s], layers[1 - s]
        t_lr = transmissions[s]
        t_rl = t_lr * left[2] * left[3] / (right[2] * right[3])
        assert 0 < t_lr <= 1 and 0 < t_rl <= 1
        a, b = start(s, cells), start(1 - s, 0)
        drop = float(s == 1)
        for g in np.unique(group):
            forward = np.where((group == g) & (mu > 0))[0]
            backward = np.where((group == g) & (mu < 0))[0]
            wf = share[forward] * mu[forward]
            wb = -share[backward] * mu[backward]
            wf, wb = wf / wf.sum(), wb / wb.sum()
            for i in forward:      # leaving the interface to the right
                matrix[row, b + i] += 1
                matrix[row, a + forward] -= t_rl * wf
                matrix[row, b + backward] -= (1 - t_rl) * wb
                rhs[row] = t_rl * drop
                row += 1
            for i in backward:     # leaving the interface to the left
                matrix[row, a + i] += 1
                matrix[row, a + forward] -= (1 - t_lr) * wf
                matrix[row, b + backward] -= t_lr * wb
                rhs[row] = -t_lr * drop
                row += 1
    assert row == size
    # One equation follows from the others; it is used to fix the zero of T.
    matrix[-1], rhs[-1] = 0, 0
    matrix[-1, 0] = 1
    solution = np.linalg.solve(matrix, rhs)
    flux = layers[0][2] * layers[0][3] * np.sum(share * mu * solution[:n])
    return flux * (layers[0][0] + layers[1][0])


# Mode tables: two streams; many directions; many mean free paths.
two_stream = (np.array([0.5, -0.5]), np.array([0.5, 0.5]),
              np.ones(2), np.zeros(2, int))
x, w = np.polynomial.legendre.leggauss(6)
cosines, w = (x + 1) / 2, w / 2
many_directions = (np.r_[cosines, -cosines], np.r_[w, w] / 2,
                   np.ones(12), np.zeros(12, int))
x, w = np.polynomial.legendre.leggauss(8)
freq, w = (x + 1) / 2, w / 2       # frequency over Debye frequency
many_paths = (np.r_[np.full(8, 0.5), np.full(8, -0.5)],
              np.tile(3 * freq**2 * w / 2, 2),
              np.tile(freq**-2, 2), np.tile(np.arange(8), 2))

# Tests on a deliberately unequal superlattice with thin layers.
test_layers = [(5e-9, 40.0, 1.6e6, 3000.0), (12e-9, 9.0, 2.2e6, 4000.0)]
test_t = (0.35, 0.20)
test_r = [resistance_from_transmission(test_layers[0], test_layers[1],
                                       test_t[0]),
          resistance_from_transmission(test_layers[1], test_layers[0],
                                       test_t[1])]
test_k = series_law(test_layers, test_r)
assert abs(bloch_conductivity(test_layers, test_r) / test_k - 1) < 2e-4
assert abs(kinetic_conductivity(test_layers, test_t, two_stream)
           / test_k - 1) < 1e-7

# Phase average of the wave result against the sum of energies.
phases = np.pi * np.arange(200) / 200
for z in ((1.0, 3.0, 1.7), (1.0, 2.0, 1.0)):
    coherent = np.array([wave_transmission(*z, p) for p in phases])
    t1, t2 = interface_transmission(*z[:2]), interface_transmission(*z[1:])
    energy_sum = incoherent_transmission(t1, t2)
    assert abs(coherent.mean() - energy_sum) < 1e-9
    assert abs((1 - coherent.mean()) / coherent.mean()
               - (1 - t1) / t1 - (1 - t2) / t2) < 1e-8
    assert np.ptp(coherent) > 0.1

# Worked example: SrTiO3 (A) / CaTiO3 (B), rough values near 300 K.
A = (20e-9, 11.0, 2.7e6, 5000.0)
B = (20e-9, 4.5, 2.7e6, 5000.0)
layers, R = [A, B], [1.0e-9, 1.0e-9]
period = A[0] + B[0]
flux = 1.0e8
temperature = 300.0
k_perp = series_law(layers, R)
k_no_interfaces = series_law(layers, [0, 0])
total = period / k_perp
k_bloch = bloch_conductivity(layers, R)
assert abs(k_bloch / k_perp - 1) < 2e-4

periods = 10
k_film = film_conductivity(layers, R, periods)
assert abs(k_film / (periods * period / (periods * total - R[1])) - 1) < 1e-8

t_ab = transmission_from_resistance(A, B, R[0])
t_ba = transmission_from_resistance(B, A, R[1])
k_two = kinetic_conductivity(layers, (t_ab, t_ba), two_stream)
k_dir = kinetic_conductivity(layers, (t_ab, t_ba), many_directions)
k_spec = kinetic_conductivity(layers, (t_ab, t_ba), many_paths)
k_spec_fine = kinetic_conductivity(layers, (t_ab, t_ba), many_paths, 60)
assert abs(k_two / k_perp - 1) < 1e-7
assert abs(k_dir / k_perp - 1) < 0.01
assert abs(k_spec_fine / k_spec - 1) < 3e-3
thick = [(10 * A[0],) + A[1:], (10 * B[0],) + B[1:]]
k_thick = series_law(thick, R)
k_thick_spec = kinetic_conductivity(thick, (t_ab, t_ba), many_paths)
assert abs(k_thick_spec / k_thick - 1) < abs(k_spec / k_perp - 1)

# Share of bulk heat flow carried by mean free paths above one period.
u = (np.arange(200000) + 0.5) / 200000
long_share = []
for d, k, c, v in layers:
    shortest = k / (c * v)         # mean free path at the Debye frequency
    path = shortest / u**2
    contribution = 3 * u**2 * path
    long_share.append(contribution[path > period].sum() / contribution.sum())
    assert abs(long_share[-1] - np.sqrt(shortest / period)) < 1e-4

hot_layers = [(d, k * temperature / 400.0, c, v) for d, k, c, v in layers]
k_hot = series_law(hot_layers, R)

print("EXAMPLE INPUTS (rough, SrTiO3 = A, CaTiO3 = B)")
for name, (d, k, c, v) in zip("AB", layers):
    print(f"{name}: thickness {d*1e9:.1f} nm, conductivity {k:.1f} W/m/K")
    print(f"{name}: heat capacity {c/1e6:.2f} MJ/m3/K, speed {v:.0f} m/s")
    print(f"{name}: grey mean free path 3k/(Cv) {3*k/(c*v)*1e9:.2f} nm")
print(f"R_AB {R[0]*1e9:.2f}, R_BA {R[1]*1e9:.2f} m2K/GW")
print(f"heat flux {flux/1e6:.0f} MW/m2 = {flux/1e7:.0f} kW/cm2")
print("SERIES LAW")
print(f"period {period*1e9:.1f} nm")
print(f"layer resistance A {A[0]/A[1]*1e9:.3f} m2K/GW")
print(f"layer resistance B {B[0]/B[1]*1e9:.3f} m2K/GW")
print(f"resistance of one period {total*1e9:.3f} m2K/GW")
print(f"interface share of resistance {100*sum(R)/total:.1f} %")
print(f"k_perp {k_perp:.3f} W/m/K")
print(f"k without interface resistance {k_no_interfaces:.3f} W/m/K")
print(f"k_perp from Bloch decay rate {k_bloch:.3f} W/m/K")
print(f"drop in A {flux*A[0]/A[1]:.3f} K, in B {flux*B[0]/B[1]:.3f} K")
print(f"drop at each interface {flux*R[0]:.3f} K")
print(f"drop per period {flux*total:.3f} K")
print(f"film of {periods} periods, inner interfaces only {k_film:.3f} W/m/K")
print("PERIOD DEPENDENCE, equal layers, series law only")
for length in (10e-9, 20e-9, 40e-9, 80e-9, 400e-9):
    scaled = [(length / 2,) + A[1:], (length / 2,) + B[1:]]
    print(f"period {length*1e9:.0f} nm: {series_law(scaled, R):.3f} W/m/K")
print("WAVE EXAMPLE, impedances 1, 2, 1")
print(f"one interface transmission {t1:.4f}")
print(f"two interfaces, coherent min {coherent.min():.4f}, "
      f"max {coherent.max():.4f}")
print(f"phase average {coherent.mean():.4f}, energy sum {energy_sum:.4f}")
print("KINETIC CHECKS AND NEGLECTED EFFECTS")
print(f"transmission A to B {t_ab:.4f}, B to A {t_ba:.4f}")
print(f"two-stream k {k_two:.3f} W/m/K")
print(f"all directions k {k_dir:.3f} W/m/K, "
      f"change {100*(k_dir/k_perp-1):.2f} %")
print(f"spread of free paths k {k_spec_fine:.3f} W/m/K, "
      f"change {100*(k_spec_fine/k_perp-1):.1f} %")
print(f"layers 10 times thicker: series {k_thick:.3f} W/m/K")
print(f"same with spread of free paths {k_thick_spec:.3f} W/m/K, "
      f"change {100*(k_thick_spec/k_thick-1):.1f} %")
print(f"bulk heat with free path > period: A {100*long_share[0]:.1f} %, "
      f"B {100*long_share[1]:.1f} %")
print(f"thermal wavelength hv/(kB T) at {temperature:.0f} K "
      f"{planck*A[3]/(boltzmann*temperature)*1e9:.2f} nm")
print(f"k_perp at 400 K, layers as 1/T {k_hot:.3f} W/m/K, "
      f"change {100*(k_hot/k_perp-1):.1f} %")
print("tests ok")
```

Printed output:

```
EXAMPLE INPUTS (rough, SrTiO3 = A, CaTiO3 = B)
A: thickness 20.0 nm, conductivity 11.0 W/m/K
A: heat capacity 2.70 MJ/m3/K, speed 5000 m/s
A: grey mean free path 3k/(Cv) 2.44 nm
B: thickness 20.0 nm, conductivity 4.5 W/m/K
B: heat capacity 2.70 MJ/m3/K, speed 5000 m/s
B: grey mean free path 3k/(Cv) 1.00 nm
R_AB 1.00, R_BA 1.00 m2K/GW
heat flux 100 MW/m2 = 10 kW/cm2
SERIES LAW
period 40.0 nm
layer resistance A 1.818 m2K/GW
layer resistance B 4.444 m2K/GW
resistance of one period 8.263 m2K/GW
interface share of resistance 24.2 %
k_perp 4.841 W/m/K
k without interface resistance 6.387 W/m/K
k_perp from Bloch decay rate 4.841 W/m/K
drop in A 0.182 K, in B 0.444 K
drop at each interface 0.100 K
drop per period 0.826 K
film of 10 periods, inner interfaces only 4.900 W/m/K
PERIOD DEPENDENCE, equal layers, series law only
period 10 nm: 2.805 W/m/K
period 20 nm: 3.898 W/m/K
period 40 nm: 4.841 W/m/K
period 80 nm: 5.508 W/m/K
period 400 nm: 6.189 W/m/K
WAVE EXAMPLE, impedances 1, 2, 1
one interface transmission 0.8889
two interfaces, coherent min 0.6400, max 1.0000
phase average 0.8000, energy sum 0.8000
KINETIC CHECKS AND NEGLECTED EFFECTS
transmission A to B 0.2286, B to A 0.2286
two-stream k 4.841 W/m/K
all directions k 4.818 W/m/K, change -0.47 %
spread of free paths k 4.036 W/m/K, change -16.6 %
layers 10 times thicker: series 6.189 W/m/K
same with spread of free paths 5.699 W/m/K, change -7.9 %
bulk heat with free path > period: A 14.3 %, B 9.1 %
thermal wavelength hv/(kB T) at 300 K 0.80 nm
k_perp at 400 K, layers as 1/T 3.865 W/m/K, change -20.2 %
tests ok
```
